\section*{Electrically driven spin resonance in a silicon dot with a micromagnet}

\section*{Question}

One electron is held in a silicon quantum dot. Along the in-plane direction $x$ the confinement is parabolic, with frequency $\omega_0$ and orbital energy $E_{\rm orb}=\hbar\omega_0$; $m$ is the in-plane (transverse) effective mass. The growth direction is $z$. A magnet and a micromagnet together produce
\begin{equation}
\mathbf B=(B_0+bz,\;0,\;bx),
\end{equation}
with the dot centred at the origin. A gate applies an electric field $E(t)=E_0\cos\omega t$ along $x$, where $E_0$ is the peak value. The electron charge is $-e$, and $g>0$. One valley state is occupied unless stated otherwise.

The Rabi frequency $f_R$ is the number of complete population cycles (down, up, down) per unit time at resonance.

\section*{Part (a): the Hamiltonian}

\textit{Show that the magnetic field is allowed by magnetostatics, and write the Hamiltonian for the motion along $x$ and the spin.}

\subsection*{Answer}

The divergence is $\partial_x(B_0+bz)+\partial_z(bx)=0$. The only component of the curl that could be non-zero is the $y$ component, $\partial_zB_x-\partial_xB_z=b-b=0$. The transverse gradient $\partial_xB_z$ therefore comes with an equal gradient $\partial_zB_x$.

Confinement along $z$ is strong, so $z$ is replaced by its mean, zero. The effect of the magnetic field on the orbital motion is neglected; for the dots of part (d), the in-plane orbital effect of $B_z=bx$ lowers $f_R$ by about 0.03\% at $E_{\rm orb}=0.5$ meV and by less than 0.01\% at 1 meV. The negative charge makes the spin magnetic moment antiparallel to the spin, so the Zeeman energy is $+\tfrac12g\mu_B\mathbf B\cdot\boldsymbol\sigma$. The electric potential energy is $+eE(t)x$. Hence
\begin{equation}
H=\frac{p^2}{2m}+\frac12m\omega_0^2x^2+\frac{E_Z}{2}\sigma_x+Vx\sigma_z+eE(t)x,
\label{H}
\end{equation}
where $E_Z=g\mu_BB_0$ and $V=\tfrac12g\mu_Bb$. The spin is quantized along $x$; $\sigma_z$ flips it.

\section*{Part (b): slow driving}

\textit{Take $E_Z\ll E_{\rm orb}$ and a weak gradient coupling. Calculate $f_R$ and find how it depends on $E_{\rm orb}$, saying what is held fixed.}

\subsection*{Answer}

Completing the square gives
\begin{equation}
\frac12m\omega_0^2x^2+eEx=\frac12m\omega_0^2(x-x_c)^2-\frac{e^2E^2}{2m\omega_0^2},
\qquad x_c=-\frac{eE}{m\omega_0^2}.
\end{equation}
The well moves without changing shape. At resonance $\hbar\omega=E_Z\ll\hbar\omega_0$, so the electron follows its ground state, whose mean position is $x_c(t)=-x_0\cos\omega t$, with
\begin{equation}
x_0=\frac{eE_0}{m\omega_0^2}=\frac{eE_0\hbar^2}{mE_{\rm orb}^2}.
\label{x0}
\end{equation}
The last term of the completed square does not act on the spin. Averaging $Vx\sigma_z$ over the moving ground state leaves
\begin{equation}
H_s=\frac{E_Z}{2}\sigma_x-\hbar\Omega\cos(\omega t)\,\sigma_z,
\qquad \hbar\Omega=Vx_0=\frac12g\mu_Bbx_0.
\end{equation}

Write the spin state as $R\phi$, with $R=e^{-i\omega t\sigma_x/2}$. Since $[\sigma_x,\sigma_z]=-2i\sigma_y$,
\begin{equation}
R^\dagger\sigma_zR=\sigma_z\cos\omega t+\sigma_y\sin\omega t.
\end{equation}
The Hamiltonian for $\phi$ is $R^\dagger H_sR-i\hbar R^\dagger\dot R$, and its last term equals $-\tfrac12\hbar\omega\sigma_x$. With $\cos^2\theta=\tfrac12(1+\cos2\theta)$ and $\cos\theta\sin\theta=\tfrac12\sin2\theta$,
\begin{align}
H_{\rm rot}={}&\frac{E_Z-\hbar\omega}{2}\sigma_x-\frac{\hbar\Omega}{2}\sigma_z\nonumber\\
&-\frac{\hbar\Omega}{2}\left(\sigma_z\cos2\omega t+\sigma_y\sin2\omega t\right).
\end{align}
For $\Omega\ll\omega$ the second line averages out. At resonance the evolution operator is then
\begin{equation}
e^{i\Omega t\sigma_z/2}=\cos\frac{\Omega t}{2}+i\sigma_z\sin\frac{\Omega t}{2}.
\end{equation}
Because $\sigma_z$ turns the lower eigenstate of $\sigma_x$ into the upper one, the flip probability is
\begin{equation}
P(t)=\sin^2\frac{\Omega t}{2}=\frac12(1-\cos\Omega t).
\end{equation}
One cycle takes $2\pi/\Omega$, so $f_R=\Omega/2\pi$. Using $h=2\pi\hbar$ and then \eqref{x0},
\begin{equation}
f_R=\frac{g\mu_Bbx_0}{2h}
=\frac{g\mu_Bb\,eE_0\hbar^2}{2hm}\,\frac1{E_{\rm orb}^2}.
\label{simple}
\end{equation}
At fixed $E_0$, $b$, $m$ and $g$, the Rabi frequency falls as the inverse square of the orbital energy. The reason is mechanical: the spring constant is $m\omega_0^2$, and a stiffer dot moves less under the same force. If the displacement $x_0$ were held fixed instead, the first form of \eqref{simple} shows that $f_R$ would not depend on $E_{\rm orb}$.

\section*{Part (c): finite Zeeman energy}

\textit{Remove the assumption $E_Z\ll E_{\rm orb}$, working to first order in $V$. When does the law of part (b) fail?}

\subsection*{Answer}

Let $|n,\pm\rangle$ be the states without gradient or drive, with energies $nE_{\rm orb}\pm E_Z/2$ apart from the zero-point energy. The oscillator element is
\begin{equation}
x_{01}=\langle0|x|1\rangle,\qquad x_{01}^2=\frac{\hbar^2}{2mE_{\rm orb}}.
\end{equation}
The gradient changes $n$ by one and flips the spin. To first order the lowest spin pair becomes
\begin{align}
|\tilde-\rangle&=|0,-\rangle-\frac{Vx_{01}}{E_{\rm orb}+E_Z}|1,+\rangle,\\
|\tilde+\rangle&=|0,+\rangle-\frac{Vx_{01}}{E_{\rm orb}-E_Z}|1,-\rangle.
\end{align}
The denominators are the differences $E_{0-}-E_{1+}=-(E_{\rm orb}+E_Z)$ and $E_{0+}-E_{1-}=-(E_{\rm orb}-E_Z)$. The position operator conserves spin, so each admixture supplies one path:
\begin{align}
\langle\tilde-|x|\tilde+\rangle
&=-Vx_{01}^2\left[\frac1{E_{\rm orb}-E_Z}+\frac1{E_{\rm orb}+E_Z}\right]\nonumber\\
&=-Vx_{01}^2\frac{2E_{\rm orb}}{E_{\rm orb}^2-E_Z^2}
=-\frac{V\hbar^2}{m(E_{\rm orb}^2-E_Z^2)}.
\label{dip}
\end{align}
The diagonal elements of $x$ vanish at this order, because each admixture has the opposite spin. The drive is thus an off-diagonal coupling of magnitude $eE_0|\langle\tilde-|x|\tilde+\rangle|\cos\omega t$. In part (b) this magnitude was $\hbar\Omega\cos\omega t$, so the same rotating-frame argument gives, for $E_Z<E_{\rm orb}$,
\begin{equation}
f_R=\frac{g\mu_Bb\,eE_0\hbar^2}{2hm\,(E_{\rm orb}^2-E_Z^2)}.
\label{full}
\end{equation}

The classical equation $m\ddot x=-m\omega_0^2x-eE_0\cos\omega t$ has the same denominator: its forced solution has amplitude $eE_0/[m(\omega_0^2-\omega^2)]$. The correction is therefore the resonant enhancement of the forced motion. The local power of the law at fixed $E_Z$ is
\begin{equation}
\frac{d\ln f_R}{d\ln E_{\rm orb}}=-\frac{2E_{\rm orb}^2}{E_{\rm orb}^2-E_Z^2},
\end{equation}
which tends to $-2$ for $E_Z\ll E_{\rm orb}$ and is steeper as $E_Z$ approaches $E_{\rm orb}$. Equation \eqref{full} itself requires $Vx_{01}\ll E_{\rm orb}-E_Z$. It also requires $hf_R\ll E_{\rm orb}-E_Z$; otherwise the free orbital oscillation at $\omega_0$, started by switching on the drive, also acts on the spin. Close to the crossing of $|0,+\rangle$ and $|1,-\rangle$ these states mix strongly, and the perturbation series fails.

\section*{Part (d): numbers}

\textit{Take $m=0.19\,m_e$, $g=2$, $E_{\rm orb}=1$ meV, $B_0=0.5$ T, $b=1$ mT/nm and $E_0=20$ V/cm. Find $f_R$ and the time for one spin flip. Compare dots with $E_{\rm orb}$ from 0.5 to 4 meV.}

\subsection*{Answer}

The force is $eE_0=0.002$ meV/nm and $\hbar^2/m=401.05$ meV\,nm$^2$. Thus
\begin{equation}
x_0=\frac{0.002\times401.05}{1^2}\ \text{nm}=0.802\ \text{nm}.
\end{equation}
This is small beside the dot length $\sqrt{\hbar/m\omega_0}=20.0$ nm. The spin sees an oscillating transverse field of amplitude $bx_0=0.802$ mT. With $g\mu_B=0.11577$ meV/T and $h=4.1357\times10^{-3}$ meV\,ns, equation \eqref{simple} gives
\begin{equation}
f_R=\frac{0.11577\times0.802\times10^{-3}}{2\times4.1357\times10^{-3}}\ \text{ns}^{-1}
=11.2\ \text{MHz}.
\end{equation}
The Zeeman energy is $0.0579$ meV, or 14.0 GHz. The factor $1/(1-0.0579^2)=1.0034$ raises the result to 11.26 MHz, and the flip time is $1/(2f_R)=44.4$ ns. The ratio of Rabi to Zeeman frequency is $8\times10^{-4}$, which justifies dropping the terms at $2\omega$.

At fixed $B_0$, $E_0$ and $b$, a direct diagonalization of \eqref{H} without drive on a grid in $x$, with the dipole element taken from its two lowest states, gives:
\begin{center}
\begin{tabular}{ccc}
$E_{\rm orb}$ (meV) & grid (MHz) & inverse square (MHz)\\
0.5 & 45.52 & 44.91\\
1.0 & 11.26 & 11.23\\
2.0 & 2.81 & 2.81\\
4.0 & 0.70 & 0.70
\end{tabular}
\end{center}
The excess of 1.4\% at 0.5 meV is the Zeeman correction, $1/(1-0.1158^2)=1.014$. At $B_0=0.05$ T the same four dots give a fitted power of $-2.0001$. At 5 T, with $E_{\rm orb}=1$ meV, the grid value is 1.50 times the inverse-square value, as \eqref{full} requires for $E_Z=0.579$ meV. This field tests the single-valley model only: with a valley splitting of 0.15 meV, as in part (e), $E_Z$ reaches the valley level near 1.3 T.

The rotating-wave step was tested separately, by evolving orbital and spin together under the oscillating electric field, in the 24 lowest levels. The Rabi frequency was 11.264 MHz, equal to \eqref{full} in the digits shown, and the largest flip probability was 1.0000. The model contains no dephasing, so this probability is not a forecast of gate fidelity.

\section*{Part (e): a real well, a second valley and spin--orbit coupling}

\textit{Estimate the change in $f_R$, for the dot of part (d), from each of the following taken alone: (i) a Gaussian well of depth $U=20$ meV with the same curvature at its bottom; (ii) a second valley state at $E_v=0.15$ meV, with a dipole element $x_v=1$ nm between the valley states; (iii) a Rashba term $\alpha k_x\sigma_y$ with $\alpha=0.01$ meV\,nm.}

\subsection*{Answer}

\textbf{(i) Gaussian well.} Let $k=m\omega_0^2$. Then
\begin{equation}
-Ue^{-kx^2/2U}=-U+\frac12kx^2-\frac{k^2}{8U}x^4+\dots
\end{equation}
Under a static force term $Fx$ the parabolic ground state is centred at $d=-F/k$. Put $x=d+u$, where $\langle u^2\rangle=\hbar/(2m\omega_0)$. To first order in the quartic term, the energy that depends on $F$ is
\begin{equation}
W(F)=-\frac{F^2}{2k}-\frac{k^2}{8U}\left(6d^2\langle u^2\rangle+d^4\right).
\end{equation}
The mean position is $\langle x\rangle=dW/dF$. For $|d|$ much smaller than the dot length, $d^4$ is dropped. Inserting $d^2=F^2/k^2$ and differentiating,
\begin{equation}
\langle x\rangle=-\frac Fk\left(1+\frac{3k\langle u^2\rangle}{2U}\right)
=-\frac Fk\left(1+\frac{3E_{\rm orb}}{4U}\right),
\end{equation}
since $k\langle u^2\rangle=\tfrac12E_{\rm orb}$. For slow driving $f_R$ rises by the same fraction, $0.75/20=3.75\%$. The grid calculation gives 3.9\%. The well softens away from its centre, so the electron moves further. At fixed $U$ the fractional correction grows with $E_{\rm orb}$, and $f_R$ falls slightly more slowly than the inverse square of $\hbar\omega_0$.

The quartic term also lowers the spacing of the two lowest orbital levels, from $\hbar\omega_0$ to $\hbar\omega_0(1-3\hbar\omega_0/8U)$. The inverse square of this spacing is larger by the fraction $3\hbar\omega_0/4U$, the same as the rise in $f_R$. To first order, the inverse-square law therefore still holds if $E_{\rm orb}$ means the actual orbital level spacing along $x$. Spectroscopy can supply this spacing, provided the orbital level is told apart from the valley state.

\textbf{(ii) Second valley.} Let $\tau_x$ exchange the two valley eigenstates. The position becomes $x+x_v\tau_x$, both in the drive and in the gradient coupling. The two-path sum of part (c) applies again, with $x_{01}\to x_v$ and $E_{\rm orb}\to E_v$. Since the orbital and valley admixtures are different states, their contributions add without cross terms at this order. The fractional change is
\begin{equation}
\frac{2x_v^2E_v/(E_v^2-E_Z^2)}{\hbar^2/[m(E_{\rm orb}^2-E_Z^2)]}
=\frac{15.7}{402}=3.9\%,
\end{equation}
with numerator and denominator in nm$^2$/meV. The grid calculation agrees.

The valley contribution does not contain $E_{\rm orb}$. If $E_v$ and $x_v$ stay fixed while $E_{\rm orb}$ rises to 4 meV, the orbital part drops to about $401/16=25$ nm$^2$/meV, and the valley part is then about 60\% of it. The inverse-square law fails for such a stiff dot. The expression also fails near $E_v=E_Z$, where the perturbation series breaks down.

\textbf{(iii) Rashba term.} With $k_x=p/\hbar$ and $\ell_{\rm so}=\hbar^2/(m\alpha)$,
\begin{equation}
\frac{\hbar^2k_x^2}{2m}+\alpha k_x\sigma_y
=\frac{\hbar^2}{2m}\left(k_x+\frac{\sigma_y}{\ell_{\rm so}}\right)^2-\frac{\hbar^2}{2m\ell_{\rm so}^2}.
\end{equation}
The transformation $S=e^{-ix\sigma_y/\ell_{\rm so}}$ gives $S^\dagger k_xS=k_x-\sigma_y/\ell_{\rm so}$, which removes the coupling, and leaves $x$ unchanged. It turns the static Zeeman term through
\begin{equation}
S^\dagger\sigma_xS=\sigma_x\cos\frac{2x}{\ell_{\rm so}}+\sigma_z\sin\frac{2x}{\ell_{\rm so}}
\simeq\sigma_x+\frac{2x}{\ell_{\rm so}}\sigma_z.
\end{equation}
The neglected terms, including the rotation of the small term $Vx\sigma_z$, are of higher order in $x/\ell_{\rm so}$ or in the product of the two couplings. The result has the form of \eqref{H}, with
\begin{equation}
b\to b+\frac{2B_0}{\ell_{\rm so}}.
\end{equation}
Here $\ell_{\rm so}=401/0.01$ nm $=40.1\ \mu$m, and the additional gradient is 0.025 mT/nm. It changes $f_R$ by 2.5\%, upwards or downwards according to the sign of $\alpha$ relative to $b$ and $B_0$.

\section*{Part (f): use in a device}

\textit{How do these parameters compare with a real Si/SiGe dot at 0.1 K, and what limits the use of the inverse-square law in design?}

\subsection*{Answer}

An orbital energy near 1 meV, a gradient near 1 mT/nm and a Rabi frequency of some megahertz to tens of megahertz are roughly typical of Si/SiGe electron dots with micromagnets. The drive field, $U$, $x_v$ and $\alpha$ are rough assumptions. Real wells are not parabolic, and real dots have a second valley; in this one-dimensional model, with the values above, each shifts the $f_R$ calculated from $\hbar\omega_0$ by about 4\%. In a round Gaussian dot the quartic term also couples $x$ to the other in-plane direction, which raises the first-order well correction from $3\hbar\omega_0/4U$ to $\hbar\omega_0/U$, or 5\% here. The one-dimensional figures also depend on the assumed inputs. The first-order well correction scales as $1/U$, so a depth of 10 meV would make it about 7.5\%. The valley correction scales as $x_v^2$, so a dipole of 2 nm would make it about 16\%. If the measured orbital level spacing along $x$ is used for $E_{\rm orb}$ in place of $\hbar\omega_0$, the well correction cancels to first order, but the valley correction remains.

At 0.1 K, $k_BT=8.6\ \mu$eV. The equilibrium Boltzmann factors are $3\times10^{-8}$ for the upper valley state and $1.2\times10^{-3}$ for the upper spin state, while excitation of the 1 meV orbital is negligible. Of these three, the largest thermal effect is therefore an upper-spin population of about 0.1\% before the drive is applied.

Halving $E_{\rm orb}$ makes the spin rotate about four times faster if $E_0$ and $b$ remain fixed, $E_Z$ stays well below $E_{\rm orb}$, and the valley contribution is small. A gate voltage that softens the dot may also move it within the micromagnet field or alter the electric field reaching it. The change in $f_R$ then contains the changes in $b$ and $E_0$ as well, and its measured power need not be $-2$. The numerical output below lists the values used here.

\section*{Computed values}
\begin{verbatim}
Effective mass: 0.19 m_e; g factor: 2.0
Orbital energy: 1.00 meV
Static field: 0.50 T
Transverse gradient: 1.00 mT/nm
Peak electric field: 20.0 V/cm
Peak force e*E0: 0.00200 meV/nm
hbar^2/m: 401.05 meV nm^2
g*muB: 0.115768 meV/T
Planck constant h: 4.13567 ueV ns
Zeeman energy: 57.88 ueV
Zeeman frequency: 13.996 GHz
Dot length sqrt(hbar/(m w0)): 20.03 nm
Displacement amplitude, formula: 0.8021 nm
Static displacement, grid: -0.8021 nm
Oscillating transverse field: 0.8021 mT
Rabi frequency, inverse-square law: 11.226 MHz
Rabi frequency, with Zeeman term: 11.264 MHz
Rabi frequency, grid dipole: 11.264 MHz
Rabi frequency, time evolution: 11.264 MHz
Largest flip probability: 1.0000
Pi time, with Zeeman term: 44.39 ns
Fitted power of E_orb at 0.05 T: -2.0001
E_orb 0.5 meV: grid 45.516 MHz, inverse square 44.906 MHz
E_orb 1.0 meV: grid 11.264 MHz, inverse square 11.226 MHz
E_orb 2.0 meV: grid 2.809 MHz, inverse square 2.807 MHz
E_orb 4.0 meV: grid 0.702 MHz, inverse square 0.702 MHz
Zeeman correction: 0.34 %
At 5.0 T: grid/inverse-square = 1.5039
Rabi/Zeeman frequency: 8.05e-04
Gaussian well depth: 20.0 meV
Well correction, grid: 3.89 %
Well correction, estimate: 3.75 %
Valley splitting: 0.15 meV
Valley dipole length: 1.0 nm
Valley correction, grid: 3.89 %
Valley correction, formula: 3.89 %
Rashba coefficient: 0.010 meV nm
Spin-orbit length: 40.1 um
Rashba equivalent gradient: 0.0249 mT/nm
Rashba correction: +/- 2.49 %
Temperature: 0.10 K; kT: 8.62 ueV
Boltzmann factor, orbital: 4.0e-51
Boltzmann factor, valley: 2.8e-08
Boltzmann factor, spin: 1.2e-03
\end{verbatim}
